\section*{Curvature and the electric field in a cylindrical memory-cell dielectric}

\section*{Question}

In a vertical charge-trap memory cell, the gate surrounds a cylindrical channel, and the dielectric between them contains the layer that stores charge. Consider a model of the cell before any charge has been stored. The channel surface is a conducting cylinder of radius $a=10$~nm and the gate surface is a concentric conducting cylinder of radius $b=25$~nm. The dielectric between them has thickness $d=b-a$.

The channel surface is at potential zero and the gate is at $+V$, with $V=15$~V. This is the voltage across the dielectric itself: any voltage lost inside the channel or the gate, and any work-function difference, has already been subtracted. The cylinders are long, so that end effects may be ignored. Unless a part says otherwise, the dielectric is linear, isotropic, uniform and free of charge. The symbol $E$ denotes the magnitude of the field. Work in volts and nanometres, and give fields in MV/cm.

\begin{enumerate}
\item[(a)] Derive $E(r)$ for $a\le r\le b$. State the direction of the field and explain what becomes of the permittivity.
\item[(b)] Evaluate the field at both surfaces. Compare it with the field in a flat dielectric of the same thickness under the same voltage. Convert the inner field to atomic units.
\item[(c)] Find the potential and the radius at which half the voltage has been dropped.
\item[(d)] Show that the field averaged over the thickness is the same in the two geometries. Find the radius at which the two fields are equal.
\item[(e)] At fixed $V$ and $d$, show how the ratio of the inner field to the planar field depends on $a$, and examine the limits of large and small $a$. Then decide whether a smaller $a$ raises the inner field when $V$ and $b$ are fixed instead.
\item[(f)] Replace the uniform dielectric by three concentric layers with boundaries at 10, 15, 20 and 25~nm and relative permittivities 4, 7 and 4. Find the field at the channel surface and explain why it differs from that in (b).
\item[(g)] Return to the uniform dielectric. Electrons are now trapped on a thin cylindrical sheet of radius $s$, with $a<s<b$, and the gate voltage is unchanged. Find how they alter the fields at the two surfaces.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) The field between the cylinders}

Rotational symmetry about the axis and translational symmetry along it leave a radial field that depends on $r$ alone. Let the inner conductor carry charge $-\lambda$ per unit length. Since the gate is the positive electrode, $\lambda>0$.

Apply Gauss's law to a coaxial cylinder of radius $r$ and length $L$. No flux crosses its flat ends, because the field is radial. The curved surface has area $2\pi rL$, and the enclosed free charge is $-\lambda L$, since the dielectric contains none. With absolute permittivity $\varepsilon$,
\begin{equation}
2\pi rL\,\varepsilon E_r(r)=-\lambda L
\quad\Longrightarrow\quad
E_r(r)=-\frac{\lambda}{2\pi\varepsilon r}.
\end{equation}
The negative sign means that the field points inward, from the gate to the channel. The force on an electron is opposite to the field and drives it outward, into the dielectric.

The magnitude is $E=-E_r=C/r$, with $C=\lambda/(2\pi\varepsilon)$. Because $E_r=-d\phi/dr$, the magnitude is also the slope of the potential, $E=d\phi/dr$. The applied voltage therefore fixes $C$:
\begin{equation}
V=\phi(b)-\phi(a)=\int_a^b E(r)\,dr
=C\int_a^b\frac{dr}{r}=C\ln\frac{b}{a}.
\end{equation}
Division by the logarithm gives $C=V/\ln(b/a)$, and hence
\begin{equation}
E(r)=\frac{V}{r\ln(b/a)}.
\label{eq:field}
\end{equation}

The permittivity has cancelled because the voltage is prescribed, not the charge. A larger $\varepsilon$ requires more charge on the electrodes, $\lambda=2\pi\varepsilon V/\ln(b/a)$, but leaves the field unchanged. The cancellation is complete because $\varepsilon$ is the same at every radius. If it varies with radius, a common factor still cancels, but the ratios of the permittivities affect the field, as part (f) shows.

The factor $1/r$ has a direct geometrical meaning. The same flux passes through every coaxial surface, and the smallest surface is the one next to the channel. The flux is densest there.

\subsection*{(b) Numerical values and the planar reference}

The ratio of the radii is $25/10=2.5$, and $\ln 2.5=0.91629$. At the channel surface,
\begin{equation}
E(a)=\frac{15\ \text{V}}{10\ \text{nm}\times0.91629}
=\frac{15\ \text{V}}{9.1629\ \text{nm}}
=1.637\ \text{V/nm}.
\end{equation}
One V/nm is $10^9$~V/m, or $10^7$~V/cm, which is 10~MV/cm. Thus
\begin{equation}
E(a)=16.4\ \text{MV/cm},
\end{equation}
or 16~MV/cm to two figures. In atomic units this is $0.00318\,E_{\mathrm h}/(ea_0)$, where $E_{\mathrm h}$ is the hartree, $e$ the elementary charge and $a_0$ the Bohr radius.

At the gate surface the same constant $C$ is divided by $b$ instead of $a$:
\begin{equation}
E(b)=\frac{a}{b}\,E(a)=\frac{16.37\ \text{MV/cm}}{2.5}
=6.55\ \text{MV/cm}.
\end{equation}

In a flat dielectric the area crossed by the flux does not change with position. Gauss's law then gives a constant field, and integration over the thickness gives $V=E_{\mathrm{pl}}d$. Therefore
\begin{equation}
E_{\mathrm{pl}}=\frac{V}{d}=\frac{15\ \text{V}}{15\ \text{nm}}
=1\ \text{V/nm}=10\ \text{MV/cm}.
\end{equation}
Curvature raises the field at the channel by a factor of 1.64 and lowers it at the gate to 0.65 of the planar value.

The difference matters for injection from the channel. Suppose an electron at the channel surface faces a barrier of height $\Phi$. If the barrier is narrow compared with $a$, the field across it is nearly $E(a)$, and the barrier energy at distance $x$ is approximately $\Phi-eE(a)x$. It reaches zero at $x=\Phi/[eE(a)]$. To this order, and without the image force, the tunnelling distance is shorter than in the planar device by the same factor of 1.64. The factor is smaller for a barrier of finite width, because the field weakens away from the channel. With $\Phi=3.1$~eV, for example, the potential derived in (c) reaches 3.1~V at a distance $a[(b/a)^{3.1/15}-1]=2.08$~nm, against 3.10~nm in the planar device, a factor of 1.49.

The field in (\ref{eq:field}) was also obtained numerically from line charges placed outside the dielectric, with strengths fixed by the electrode potentials. Each line charge contributes a logarithmic potential about its own line, but the $1/r$ form of the total field about the common axis was not imposed. The surface fields from both routes appear in the numerical output.

\subsection*{(c) The potential}

Integrate the slope of the potential outward from the channel, where $\phi(a)=0$:
\begin{equation}
\phi(r)=\int_a^r\frac{V}{r'\ln(b/a)}\,dr'
=V\,\frac{\ln(r/a)}{\ln(b/a)}.
\end{equation}
This gives $\phi(b)=V$, as required. Let $r_{1/2}$ be the radius at which $\phi=V/2$. Then
\begin{equation}
\ln\frac{r_{1/2}}{a}=\frac12\ln\frac{b}{a}
=\ln\sqrt{\frac{b}{a}}
\quad\Longrightarrow\quad
r_{1/2}=a\sqrt{\frac{b}{a}}=\sqrt{ab}.
\end{equation}
For the given radii, $r_{1/2}=\sqrt{10\times25}$~nm $=15.8$~nm. Half the voltage is therefore dropped in the first 5.8~nm of a dielectric 15~nm thick.

That this point lies on the channel side of the middle is true for any $b>a$, since
\begin{equation}
\frac{a+b}{2}-\sqrt{ab}
=\frac{(\sqrt b-\sqrt a)^2}{2}>0.
\end{equation}

\subsection*{(d) The average field and the crossing radius}

The average must be taken along a radius, with equal weight for equal thickness. It follows from the definition of the voltage:
\begin{equation}
\frac1d\int_a^bE(r)\,dr=\frac{V}{d}=E_{\mathrm{pl}}.
\end{equation}
Curvature therefore redistributes the field without changing this average. An average over the volume would give more weight to large radii, where the field is weak, and would be smaller.

The two fields are equal at a radius $r_*$ given by
\begin{equation}
\frac{V}{r_*\ln(b/a)}=\frac{V}{d}
\quad\Longrightarrow\quad
r_*=\frac{d}{\ln(b/a)}
=\frac{15\ \text{nm}}{0.91629}=16.4\ \text{nm}.
\end{equation}
There is one such radius inside the dielectric: $E(r)$ decreases continuously with $r$, so it must pass through its own average once. The cylindrical field is above the planar field for $r<r_*$ and below it for $r>r_*$.

The crossing radius in nanometres has the same digits as the inner field in MV/cm. Equation (\ref{eq:field}) and the definition of $r_*$ give
\begin{equation}
\frac{E(a)}{E_{\mathrm{pl}}}
=\frac{d}{a\ln(b/a)}=\frac{r_*}{a}.
\end{equation}
Here both denominators happen to be 10 in the chosen units. The agreement of the digits has no further physical meaning.

\subsection*{(e) Dependence on the channel radius}

\paragraph{Fixed thickness.} Define $x=d/a$. Since $b/a=(a+d)/a=1+x$, the enhancement is
\begin{equation}
F(x)=\frac{E(a)}{E_{\mathrm{pl}}}=\frac{x}{\ln(1+x)}.
\end{equation}
To find how it varies, write the logarithm as an integral and substitute $t=xu$:
\begin{equation}
\frac1{F(x)}=\frac1x\int_0^x\frac{dt}{1+t}
=\int_0^1\frac{du}{1+xu}.
\end{equation}
For $x>0$ the last integrand is less than 1 when $u>0$, and it falls as $x$ grows. Hence $F>1$, and $F$ increases with $x$. At fixed thickness, a narrower channel has a larger inner field.

For a wide channel, $x\ll1$. Expanding the integrand gives
\begin{equation}
\frac1F=\int_0^1(1-xu+x^2u^2-\cdots)\,du
=1-\frac x2+\frac{x^2}{3}-\cdots .
\end{equation}
Now use $1/(1-y)=1+y+y^2+\cdots$ with $y=x/2-x^2/3+\cdots$. The second-order terms are $-x^2/3$ from $y$ and $+x^2/4$ from $y^2$, so that
\begin{equation}
F=1+\frac{x}{2}-\frac{x^2}{12}+\cdots .
\end{equation}
The leading correction to the planar result is $d/(2a)$. The planar formula is adequate when this is small compared with the accuracy required. Values for $d=15$~nm and $V=15$~V are:

\begin{center}
\begin{tabular}{rrr}
$a$ (nm) & $E(a)$ (MV/cm) & $E(a)/E_{\mathrm{pl}}$\\
5 & 21.64 & 2.164\\
10 & 16.37 & 1.637\\
20 & 13.40 & 1.340\\
50 & 11.43 & 1.143\\
200 & 10.37 & 1.037\\
1000 & 10.07 & 1.007
\end{tabular}
\end{center}

At $a=200$~nm, $d/(2a)=0.0375$, close to the tabulated excess of 0.037. At $a=10$~nm, $x=1.5$ and the expansion for small $x$ is not appropriate; the full logarithm is needed.

In the opposite limit, $x\gg1$, the enhancement behaves as $x/\ln x$ and grows without bound. This describes the ideal model, not a real cell with a vanishing channel. In a semiconductor channel the carriers lie partly below the surface, and quantum confinement affects how much voltage is lost there. With axial symmetry this does not change (\ref{eq:field}), because $V$ is the voltage across the charge-free dielectric alone; it changes the gate voltage needed to produce that $V$. At atomic dimensions the description of the dielectric as a continuous medium fails.

\paragraph{Fixed gate radius.} If $b$ is fixed, a smaller $a$ also makes the dielectric thicker. The two effects compete. Since $E(a)=V/g(a)$ with $g(a)=a\ln(b/a)=a(\ln b-\ln a)$, differentiate $g$:
\begin{equation}
g'(a)=\ln\frac ba+a\left(-\frac1a\right)=\ln\frac ba-1,
\qquad g''(a)=-\frac1a<0.
\end{equation}
Thus $g$ has a maximum, and the inner field a minimum, where $\ln(b/a)=1$. In the present cell $\ln(b/a)=0.916$, so $g'(a)<0$. A small reduction of $a$ at fixed $b$ increases $g$ and lowers the inner field. Once $\ln(b/a)$ exceeds 1, further reduction raises it. The statement that a narrower channel has a stronger inner field therefore holds for every $a$ at fixed thickness, but at fixed gate radius only where $\ln(b/a)>1$.

\subsection*{(f) Three unlike layers}

Let layer $j$ extend from $r_j$ to $r_{j+1}$ and have relative permittivity $\varepsilon_j$, with $j=1$ next to the channel. There is no free charge at the interfaces, so the normal displacement is continuous. Gauss's law now makes the product of permittivity, radius and field constant:
\begin{equation}
\varepsilon_j rE_j(r)=K
\quad\Longrightarrow\quad
E_j(r)=\frac{K}{\varepsilon_j r}.
\end{equation}
The common factor of the vacuum permittivity has been absorbed into $K$. The voltages across the layers add:
\begin{equation}
V=\sum_{j=1}^{3}\int_{r_j}^{r_{j+1}}\frac{K}{\varepsilon_j r}\,dr
=KS,\qquad
S=\sum_{j=1}^{3}\frac{\ln(r_{j+1}/r_j)}{\varepsilon_j}.
\end{equation}
Putting $K=V/S$ into the field of the first layer at $r=a$ gives
\begin{equation}
E_1(a)=\frac{V}{\varepsilon_1aS}.
\end{equation}
If all permittivities are equal, $\varepsilon_1S=\ln(b/a)$ and the result of (a) returns. For the given layers,
\begin{equation}
S=\frac{\ln(15/10)}4+\frac{\ln(20/15)}7+\frac{\ln(25/20)}4
=0.19825,
\end{equation}
and therefore
\begin{equation}
E_1(a)=\frac{15\ \text{V}}{4\times10\ \text{nm}\times0.19825}
=1.89\ \text{V/nm}=18.9\ \text{MV/cm}.
\end{equation}

The field is higher than the 16.4~MV/cm of the uniform dielectric because the middle layer has the larger permittivity and takes a smaller share of the voltage. The denominator shows this explicitly:
\begin{equation}
\varepsilon_1S=\ln\frac ba-\left(1-\frac47\right)\ln\frac{20}{15}
<\ln\frac ba.
\end{equation}
The voltage not dropped in the middle layer must be dropped in the other two, whose fields rise. Using the uniform formula for this stack would underestimate the channel field by about 13\% of its layered value. The direction of the error depends on the stack: if the innermost layer had the highest permittivity and another layer a lower one, $\varepsilon_1S$ would exceed $\ln(b/a)$ and the channel field would be lower than in the uniform case.

\subsection*{(g) Trapped electrons}

Let the sheet carry charge $-q$ per unit length, with $q>0$. Crossing it outward changes the enclosed charge by $-q$ per unit length. Gauss's law gives the change in the radial field component:
\begin{equation}
2\pi\varepsilon\left[(rE_r)_{s^+}-(rE_r)_{s^-}\right]=-q.
\end{equation}
Since $E_r=-d\phi/dr$, the product $r\,d\phi/dr$ increases by $\beta=q/(2\pi\varepsilon)$ at the sheet. Let its value inside be $C'$; outside it is $C'+\beta$. The fixed voltage requires
\begin{equation}
V=C'\ln\frac sa+(C'+\beta)\ln\frac bs
=C'\ln\frac ba+\beta\ln\frac bs.
\end{equation}
Solving for $C'$ and dividing by $a$ gives the slope at the channel:
\begin{equation}
\left.\frac{d\phi}{dr}\right|_a
=\frac{V-\beta\ln(b/s)}{a\ln(b/a)}.
\end{equation}
At the gate the numerator contains
$-\beta\ln(b/s)+\beta\ln(b/a)=\beta\ln(s/a)$, so
\begin{equation}
\left.\frac{d\phi}{dr}\right|_b
=\frac{V+\beta\ln(s/a)}{b\ln(b/a)}.
\end{equation}

The trapped electrons lower the slope at the channel and raise it at the gate. As they accumulate, they oppose further injection from the channel. The slope at the channel vanishes when $\beta\ln(b/s)=V$; for more trapped charge the field there reverses, and its magnitude is the absolute value of the slope.

Two limits check the signs. As $s\to b$, the charge merges with the gate surface and the channel field returns to its charge-free value. As $s\to a$, it merges with the channel surface and the gate field returns to its charge-free value. For a sheet between them, the permittivity no longer cancels, because $\beta$ is set by a prescribed charge. The 16.4~MV/cm found in (b) is thus the channel field of the ideal uniform model before trapped charge has changed it. It is not a prediction for a working cell, whose dielectric is layered and may conduct strongly or break down at a field of this size.

\section*{Numbers as computed}
\begin{verbatim}
voltage across dielectric: 15.0 V
inner radius: 10.0 nm
outer radius: 25.0 nm
thickness: 15.0 nm
conversion: 1 V/nm = 10.0 MV/cm
ln(b/a): 0.91629 (dimensionless)
a ln(b/a): 9.1629 nm
inner field, formula: 16.370 MV/cm
inner field, line charges: 16.370 MV/cm
inner field, atomic units: 0.003184 E_h/(e a_0)
outer field, formula: 6.548 MV/cm
outer field, line charges: 6.548 MV/cm
planar field, V/d: 10.000 MV/cm
planar field, finite volume: 10.000 MV/cm
mean cylindrical field: 10.000 MV/cm
inner/planar ratio: 1.6370 (dimensionless)
outer/planar ratio: 0.6548 (dimensionless)
radius where fields agree: 16.370 nm
half-voltage radius: 15.811 nm
half-voltage distance from inner side: 5.811 nm
fixed thickness and voltage, varied inner radius:
  a = 5 nm: inner field 21.640 MV/cm, ratio to planar 2.1640
  a = 10 nm: inner field 16.370 MV/cm, ratio to planar 1.6370
  a = 20 nm: inner field 13.402 MV/cm, ratio to planar 1.3402
  a = 50 nm: inner field 11.434 MV/cm, ratio to planar 1.1434
  a = 200 nm: inner field 10.370 MV/cm, ratio to planar 1.0370
  a = 1000 nm: inner field 10.075 MV/cm, ratio to planar 1.0075
layer boundaries: 10, 15, 20, 25 nm
layer relative permittivities: 4, 7, 4 (dimensionless)
sum of ln(ratio)/permittivity: 0.19825 (dimensionless)
layered inner field, formula: 18.916 MV/cm
layered inner field, numeric: 18.916 MV/cm
\end{verbatim}
